# Stefan flow from an evaporating oxide and the ten-percent limit of dilute diffusion: test program

```python
"""Stefan flow of an oxide vapour A through a stagnant gas B.

Result under test (ideal gas, uniform pressure and c D, steady state,
B not absorbed):
    N = (c D / L) ln[(1 - x_L)/(1 - x_s)]
x_s, x_L: mole fraction of A at the surface and at the column mouth
c: total molar concentration, D: binary diffusivity, L: column length
The dilute flux is N_d = c D (x_s - x_L)/L. For x_L = 0, N_d = r N at
    x_s = 1 + r W0(-exp(-1/r)/r),  W0 = principal Lambert function.
Example: molten MoO3 evaporating as (MoO3)3 into oxygen; rough inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import lambertw

R, k_B, N_A = const.R, const.k, const.N_A
torr = const.torr


def critical_fraction(r):
    """Surface mole fraction at which dilute flux / true flux equals r."""
    return 1 + r * lambertw(-np.exp(-1 / r) / r, 0).real


def integrated_flux(x_s, x_L=0.0):
    """N L/(c D) by quadrature of the local flux law."""
    return quad(lambda x: 1 / (1 - x), x_L, x_s)[0]


def dilute_error(x_s):
    """Fraction of the true flux that the dilute formula misses, x_L = 0."""
    return 1 + x_s / np.log1p(-x_s)


# ---------- example inputs, SI inside the program ----------
T = 1300.0                       # K
P = 760 * torr                   # Pa
L = 0.05                         # m
T_boil = 1400.0                  # K, rough, at 760 Torr
H = 1.6 * const.e                # J per vapour molecule, rough
sigma = 0.5e-9                   # m, rough collision diameter
M_A = 3 * (95.95 + 3 * 15.999) * 1e-3   # kg/mol, trimer
M_B = 2 * 15.999e-3              # kg/mol, oxygen


def vapour_pressure(temp, enthalpy=H):
    return 760 * torr * np.exp(-enthalpy / k_B * (1 / temp - 1 / T_boil))


def critical_temperature(x_crit, pressure, enthalpy=H):
    log_ratio = np.log(760 * torr / (x_crit * pressure))
    return 1 / (1 / T_boil + k_B / enthalpy * log_ratio)


x_s = vapour_pressure(T) / P
c = P / (R * T)
mu = M_A * M_B / (M_A + M_B) / N_A
D = 3 / (8 * c * N_A * sigma**2) * np.sqrt(k_B * T / (2 * np.pi * mu))
N = c * D / L * -np.log1p(-x_s)
N_dilute = c * D / L * x_s
mass_flux = M_A * N

# ---------- test: hard-sphere diffusivity from momentum exchange ----------
# Relative velocity in units sqrt(kT/mu), displaced Maxwellian, small drift.
drift = 0.01
g_par = np.linspace(-9, 9, 1201)[:, None]
g_perp = np.linspace(0, 9, 901)[None, :]
weight = g_perp * np.exp(-((g_par - drift)**2 + g_perp**2) / 2)
speed = np.sqrt(g_par**2 + g_perp**2)
friction = np.pi * (weight * speed * g_par).sum() / weight.sum() / drift
D_reduced = D * c * N_A * sigma**2 / np.sqrt(k_B * T / mu)
assert abs(D_reduced * friction - 1) < 1e-3   # grid and finite drift

# ---------- test: transient run from the dilute profile ----------
# Lengths in L, times in L^2/D. B is blocked only at the surface.
n_cells, dt = 400, 0.01
h = 1 / n_cells
z = np.linspace(0, 1, n_cells + 1)
x = x_s * (1 - z)


def surface_slope(profile):
    return (-3 * profile[0] + 4 * profile[1] - profile[2]) / (2 * h)


for _ in range(300):
    v = -surface_slope(x) / (1 - x_s)
    bands = np.zeros((3, n_cells + 1))
    bands[1] = 1 + 2 * dt / h**2
    bands[1, [0, -1]] = 1
    bands[0, 2:] = -dt / h**2 + v * dt / (2 * h)
    bands[2, :-2] = -dt / h**2 - v * dt / (2 * h)
    x = solve_banded((1, 1), bands, x)
v = -surface_slope(x) / (1 - x_s)
flux_B = v * (1 - x) + np.gradient(x, h, edge_order=2)
slope_ratio = (1 - x_s) * -np.log1p(-x_s) / x_s
assert abs(v / (N * L / (c * D)) - 1) < 1e-4          # grid error
assert np.max(np.abs(x - (1 - (1 - x_s)**(1 - z)))) < 1e-4
assert np.max(np.abs(flux_B)) < 1e-4 * v
assert abs(-surface_slope(x) / x_s - slope_ratio) < 1e-4
assert slope_ratio < 1 < N / N_dilute

# ---------- test: same flux in the mass-average frame ----------


def mass_fraction(mole_fraction):
    return (mole_fraction * M_A
            / (mole_fraction * M_A + (1 - mole_fraction) * M_B))


def density(w):
    return c / (w / M_A + (1 - w) / M_B)


mass_frame_flux = D / L * quad(lambda w: density(w) / (1 - w),
                               0, mass_fraction(x_s))[0]
assert abs(mass_frame_flux / mass_flux - 1) < 1e-8

# ---------- test: spherical shell with position-dependent c*D ----------


def shell_rate(with_drift):
    def rhs(r, y, p):
        blocked = 1 - y[0] if with_drift else np.ones_like(r)
        return np.array([-p[0] * blocked / (r**2 * (1 + 0.5 * np.sin(r)))])

    def ends(ya, yb, p):
        return np.array([ya[0] - x_s, yb[0]])

    r = np.linspace(1, 4, 60)
    guess = (x_s * (4 - r) / 3)[None, :]
    sol = solve_bvp(rhs, ends, r, guess, p=[0.5], tol=1e-8, max_nodes=20000)
    assert sol.success
    return sol.p[0]


shell_ratio = shell_rate(True) / shell_rate(False)
assert abs(shell_ratio / (N / N_dilute) - 1) < 1e-5

# ---------- test: ten-percent criterion ----------
for r in (0.9, 1 / 1.1):
    root = brentq(lambda s: s / integrated_flux(s) - r, 0.01, 0.9)
    assert abs(root - critical_fraction(r)) < 1e-8
x_crit = critical_fraction(0.9)
x_crit_other = critical_fraction(1 / 1.1)
x_crit_series = 2 * 0.1 - 2 * 0.1**2 / 3
small = 0.01
remainder = (dilute_error(small) - small / 2 - small**2 / 12) / small**3
assert abs(remainder - 1 / 24) < 1e-3    # next order is of size small

# nonzero vapour at the mouth: log-mean fraction of B must be 0.9
x_L = 0.05
x_crit_mouth = brentq(
    lambda s: (s - x_L) / integrated_flux(s, x_L) - 0.9, 0.06, 0.9)
log_mean_B = (x_crit_mouth - x_L) / np.log((1 - x_L) / (1 - x_crit_mouth))
assert abs(log_mean_B - 0.9) < 1e-8

P_low = 200 * torr
T_crit = critical_temperature(x_crit, P)
T_crit_low = critical_temperature(x_crit, P_low)
for pressure, formula in ((P, T_crit), (P_low, T_crit_low)):
    def excess(temp):
        s = vapour_pressure(temp) / pressure
        return 1 - s / integrated_flux(s) - 0.1
    assert abs(brentq(excess, 1000, formula + 20) - formula) < 1e-5

# ---------- sizes of neglected effects ----------
T_crit_high_H = critical_temperature(x_crit, P, 1.1 * H)
T_crit_low_H = critical_temperature(x_crit, P, 0.9 * H)
sigma_change = 1 / 1.1**2 - 1

melt_depth, melt_conductivity = 0.005, 1.0       # m, W/(m K), assumed
heat_flux = N * N_A * H
cooling = heat_flux * melt_depth / melt_conductivity
x_cooled = vapour_pressure(T - cooling) / P
cooling_change = np.log1p(-x_cooled) / np.log1p(-x_s) - 1

sticking = 0.01                                  # assumed
kinetic_limit = vapour_pressure(T) / np.sqrt(2 * np.pi * M_A * R * T)
undersaturation = N / (sticking * kinetic_limit)

tetramer_share = 0.2                             # assumed
tetramer_change = tetramer_share * (4 / 3 - 1)   # at equal diffusivity

# Lorentz limit: light gas among heavy scatterers, D = mean speed * path / 3,
# compared with the momentum-exchange value in the same reduced units.
mean_speed = quad(lambda g: np.sqrt(2 / np.pi) * g**3 * np.exp(-g**2 / 2),
                  0, 12)[0]
lorentz_excess = mean_speed / (3 * np.pi) / D_reduced - 1
assert abs(lorentz_excess - (32 / (9 * np.pi) - 1)) < 1e-8


def flux_variable_D(s):
    return quad(lambda y: (1 + lorentz_excess * y) / (1 - y), 0, s)[0]


variable_D_change = flux_variable_D(x_s) / integrated_flux(x_s) - 1
x_crit_variable_D = brentq(lambda s: s / flux_variable_D(s) - 0.9, 0.01, 0.9)

tube_radius = 0.005                              # m, assumed
mass_velocity = mass_flux / (c * M_B)
wall_effect = (mass_velocity * tube_radius / D)**2 / 48
melt_density = 3000.0                            # kg/m3, rough
recession = mass_flux / melt_density
recession_ratio = recession * L / D
mean_mass = x_s * M_A + (1 - x_s) * M_B
T_equal_density = T * M_B / mean_mass
hydrostatic = c * mean_mass * const.g * L / P

# ---------- output ----------
print(f"Temperature: {T:.0f} K")
print(f"Total pressure: {P/torr:.0f} Torr")
print(f"Column length: {L*100:.1f} cm")
print(f"Boiling temperature (rough): {T_boil:.0f} K")
print(f"Evaporation enthalpy (rough): {H/const.e:.1f} eV")
print(f"Collision diameter (rough): {sigma*1e9:.1f} nm")
print(f"Molar mass of vapour: {M_A*1e3:.1f} g/mol")
print(f"Molar mass of oxygen: {M_B*1e3:.1f} g/mol")
print(f"Vapour pressure: {x_s*P/torr:.0f} Torr")
print(f"Surface mole fraction: {x_s:.4f}")
print(f"Gas concentration: {c*1e-6:.3e} mol/cm3")
print(f"Diffusivity: {D*1e4:.3f} cm2/s")
print(f"Diffusion time L^2/D: {L**2/D:.1f} s")
print(f"Stefan molar flux: {N*1e-4:.3e} mol/(cm2 s)")
print(f"Dilute molar flux: {N_dilute*1e-4:.3e} mol/(cm2 s)")
print(f"Stefan mass flux: {mass_flux*100:.4f} mg/(cm2 s)")
print(f"Dilute mass flux: {M_A*N_dilute*100:.4f} mg/(cm2 s)")
print(f"Stefan/dilute flux: {N/N_dilute:.4f}")
print(f"Same ratio, shell with variable cD: {shell_ratio:.4f}")
print(f"Dilute error / true flux: {100*dilute_error(x_s):.1f} %")
print(f"Transient run, final N L/(c D): {v:.5f}")
print(f"Formula N L/(c D): {-np.log1p(-x_s):.5f}")
print(f"Surface slope / linear slope: {slope_ratio:.4f}")
print(f"Mid-column x, Stefan: {1-np.sqrt(1-x_s):.4f}")
print(f"Mid-column x, dilute: {x_s/2:.4f}")
print(f"Critical x_s, N_d = 0.9 N: {x_crit:.5f}")
print(f"Critical x_s, two-term series: {x_crit_series:.5f}")
print(f"Critical x_s, N = 1.1 N_d: {x_crit_other:.5f}")
print(f"Critical x_s with x_L = {x_L:.2f}: {x_crit_mouth:.4f}")
print(f"Mass fraction at critical x_s: {mass_fraction(x_crit):.3f}")
print(f"Critical vapour pressure: {x_crit*P/torr:.0f} Torr")
print(f"Critical temperature, 760 Torr: {T_crit:.0f} K")
print(f"Critical temperature, 200 Torr: {T_crit_low:.0f} K")
for s in (0.01, 0.05, 0.10, 0.20, 0.50):
    print(f"Dilute error at x_s = {s:.2f}: {100*dilute_error(s):.2f} %")
print(f"Critical T, enthalpy +10%: {T_crit_high_H:.0f} K")
print(f"Critical T, enthalpy -10%: {T_crit_low_H:.0f} K")
print(f"Flux change, diameter +10%: {100*sigma_change:.1f} %")
print(f"Evaporative heat flux: {heat_flux*1e-4:.4f} W/cm2")
print(f"Cooling without radiation, 0.5 cm melt, 1 W/(m K): {cooling:.1f} K")
print(f"Flux change by cooling: {100*cooling_change:.1f} %")
print(f"Undersaturation, sticking 0.01: {100*undersaturation:.2f} %")
print(f"Mass flux change, 20% tetramer: {100*tetramer_change:.1f} %")
print(f"Lorentz-limit excess of D: {100*lorentz_excess:.1f} %")
print(f"Flux change, D linear in x: {100*variable_D_change:.1f} %")
print(f"Critical x_s, D linear in x: {x_crit_variable_D:.4f}")
print(f"Wall-drag size at the mouth, radius 0.5 cm: {100*wall_effect:.2f} %")
print(f"Recession, melt 3 g/cm3: {recession*1e6:.2f} um/s")
print(f"Recession speed * L/D: {recession_ratio:.1e}")
print(f"Mouth T for equal end densities: {T_equal_density:.0f} K")
print(f"Hydrostatic drop / pressure, upper bound: {hydrostatic:.1e}")
print("OK")
```

Running it gives:

```
Temperature: 1300 K
Total pressure: 760 Torr
Column length: 5.0 cm
Boiling temperature (rough): 1400 K
Evaporation enthalpy (rough): 1.6 eV
Collision diameter (rough): 0.5 nm
Molar mass of vapour: 431.8 g/mol
Molar mass of oxygen: 32.0 g/mol
Vapour pressure: 274 Torr
Surface mole fraction: 0.3605
Gas concentration: 9.374e-06 mol/cm3
Diffusivity: 0.638 cm2/s
Diffusion time L^2/D: 39.2 s
Stefan molar flux: 5.352e-07 mol/(cm2 s)
Dilute molar flux: 4.316e-07 mol/(cm2 s)
Stefan mass flux: 0.2311 mg/(cm2 s)
Dilute mass flux: 0.1864 mg/(cm2 s)
Stefan/dilute flux: 1.2402
Same ratio, shell with variable cD: 1.2402
Dilute error / true flux: 19.4 %
Transient run, final N L/(c D): 0.44712
Formula N L/(c D): 0.44712
Surface slope / linear slope: 0.7930
Mid-column x, Stefan: 0.2003
Mid-column x, dilute: 0.1803
Critical x_s, N_d = 0.9 N: 0.19310
Critical x_s, two-term series: 0.19333
Critical x_s, N = 1.1 N_d: 0.17613
Critical x_s with x_L = 0.05: 0.1482
Mass fraction at critical x_s: 0.764
Critical vapour pressure: 147 Torr
Critical temperature, 760 Torr: 1246 K
Critical temperature, 200 Torr: 1143 K
Dilute error at x_s = 0.01: 0.50 %
Dilute error at x_s = 0.05: 2.52 %
Dilute error at x_s = 0.10: 5.09 %
Dilute error at x_s = 0.20: 10.37 %
Dilute error at x_s = 0.50: 27.87 %
Critical T, enthalpy +10%: 1258 K
Critical T, enthalpy -10%: 1230 K
Flux change, diameter +10%: -17.4 %
Evaporative heat flux: 0.0826 W/cm2
Cooling without radiation, 0.5 cm melt, 1 W/(m K): 4.1 K
Flux change by cooling: -5.5 %
Undersaturation, sticking 0.01: 0.25 %
Mass flux change, 20% tetramer: 6.7 %
Lorentz-limit excess of D: 13.2 %
Flux change, D linear in x: 2.6 %
Critical x_s, D linear in x: 0.1733
Wall-drag size at the mouth, radius 0.5 cm: 0.76 %
Recession, melt 3 g/cm3: 0.77 um/s
Recession speed * L/D: 6.0e-04
Mouth T for equal end densities: 236 K
Hydrostatic drop / pressure, upper bound: 8.0e-06
OK
```
